**Residual ¹³C–¹⁴N dipolar doublet under magic-angle spinning**

The program tests that a ¹³C line bonded to ¹⁴N splits into components centred at −K (nitrogen states m = ±1) and +2K (m = 0), with K = 3DχF/(20ν_N). Here D is the dipolar constant, χ the quadrupole coupling constant, ν_N the ¹⁴N Larmor frequency, and F = 3cos²β − 1 + η sin²β cos2α, where η is the asymmetry and β, α are the polar angles of the bond in the field-gradient frame. The reference values come from diagonalizing the six-level Hamiltonian, which leaves out the carbon shielding anisotropy, over rotor phase and powder orientation. The program asserts agreement within 1 % for the doublet at three fields and for the splitting in four further geometries, and it also asserts the 2 : 1 ratio of total intensities (spinning sidebands included), the tilt of the nitrogen spin and the residual band shape. Two controls assert that the doublet disappears without the quadrupole coupling or without the transverse dipolar terms. A time-dependent propagation through one rotor turn asserts that the nitrogen states follow the rotation adiabatically. For D = 700 Hz, χ = 3 MHz, ν_N = 20 MHz and an axial gradient along the bond, the output shows a splitting of 94.44 Hz against 94.50 Hz from the formula.

## Program and output

```python
"""Residual 13C-14N dipolar coupling under magic-angle spinning (MAS).

Result under test: the 13C line bonded to 14N (spin 1) consists of two
bands, which overlap when |F| is small. Their centres of gravity are
-K (14N states m = +1 and -1) and +2K (m = 0), where
    K = 3 D chi F / (20 nu_N),
    F = 3 cos^2(beta) - 1 + eta sin^2(beta) cos(2 alpha).
D: dipolar constant, chi: quadrupole coupling constant, eta: asymmetry,
nu_N, nu_C: Larmor frequencies (all in Hz); beta, alpha: polar angles of the
bond in the principal frame of the field gradient.
The reference side is diagonalization of the six-level Hamiltonian
(without 13C shielding anisotropy)
    H = -nu_C n.I - nu_N n.S + S.Q.S + D [I.S - 3 (I.r)(S.r)],
n: field direction, r: bond direction, both in the field-gradient frame.
"""
import numpy as np

# ---------- spin operators ----------
q2 = 1 / np.sqrt(2)
S = np.array([[[0, q2, 0], [q2, 0, q2], [0, q2, 0]],
              [[0, -1j * q2, 0], [1j * q2, 0, -1j * q2], [0, 1j * q2, 0]],
              [[1, 0, 0], [0, 0, 0], [0, 0, -1]]], dtype=complex)
I = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                    [[1, 0], [0, -1]]], dtype=complex)
S6 = np.array([np.kron(np.eye(2), s) for s in S])
I6 = np.array([np.kron(i, np.eye(3)) for i in I])

MAGIC = np.arccos(1 / np.sqrt(3))
CARBON_RATIO = 3.5          # nu_C / nu_N, round model value
D = 700.0                   # Hz
CHI = 3.0e6                 # Hz
FIELDS = [20e6, 40e6, 80e6]  # nu_N in Hz


def quad_tensor(chi, eta):
    return chi / 2 * np.diag([-(1 - eta) / 2, -(1 + eta) / 2, 1.0])


def bond(beta, alpha):
    return np.array([np.sin(beta) * np.cos(alpha),
                     np.sin(beta) * np.sin(alpha), np.cos(beta)])


def carbon_lines(n, nu_n, Q, r, longitudinal_only=False, vectors=False):
    """13C shifts from nu_C for m = +1, 0, -1, by full diagonalization."""
    nI = np.einsum('...k,kab->...ab', n, I6)
    nS = np.einsum('...k,kab->...ab', n, S6)
    nu_c = CARBON_RATIO * nu_n
    HQ = np.einsum('ij,iab,jbc->ac', Q, S6, S6)
    if longitudinal_only:
        HD = (D * (1 - 3 * (n @ r)**2))[..., None, None] * (nI @ nS)
    else:
        HD = D * np.einsum('ij,iab,jbc->ac',
                           np.eye(3) - 3 * np.outer(r, r), I6, S6)
    H = -nu_c * nI - nu_n * nS + HQ + HD
    if vectors:
        E, V = np.linalg.eigh(H)
        return E[..., 3:] - E[..., :3] - nu_c, V
    E = np.linalg.eigvalsh(H)
    return E[..., 3:] - E[..., :3] - nu_c


def field_directions(zeta, phi, n_phase=16):
    """Field directions seen by crystallites during one rotor turn."""
    zero = np.zeros_like(zeta)
    u = np.stack([np.sin(zeta) * np.cos(phi), np.sin(zeta) * np.sin(phi),
                  np.cos(zeta)], -1)
    e1 = np.stack([np.cos(zeta) * np.cos(phi), np.cos(zeta) * np.sin(phi),
                   -np.sin(zeta)], -1)
    e2 = np.stack([-np.sin(phi), np.cos(phi), zero], -1)
    psi = 2 * np.pi * (np.arange(n_phase) + 0.5) / n_phase
    return (np.cos(MAGIC) * u[:, None, :] + np.sin(MAGIC) *
            (np.cos(psi)[None, :, None] * e1[:, None, :]
             + np.sin(psi)[None, :, None] * e2[:, None, :]))


# powder quadrature over the rotor-axis direction
x, wx = np.polynomial.legendre.leggauss(10)
phis = 2 * np.pi * (np.arange(16) + 0.3) / 16
ZETA, PHI = [a.ravel() for a in np.meshgrid(np.arccos(x), phis, indexing='ij')]
WEIGHT = np.repeat(wx / 2, 16) / 16
DIRS = field_directions(ZETA, PHI)


def powder(nu_n, Q, r, **kw):
    per_crystal = carbon_lines(DIRS, nu_n, Q, r, **kw).mean(axis=1)
    return WEIGHT @ per_crystal, per_crystal


def splitting(lines):
    return lines[1] - 0.5 * (lines[0] + lines[2])


def K_formula(nu_n, chi, eta, beta, alpha):
    F = (3 * np.cos(beta)**2 - 1
         + eta * np.sin(beta)**2 * np.cos(2 * alpha))
    return 3 * D * chi * F / (20 * nu_n)


Q_AX = quad_tensor(CHI, 0.0)
R_PAR, R_PERP = bond(0, 0), bond(np.pi / 2, 0)
print(f"dipolar constant D = {D:.0f} Hz")
print(f"quadrupole coupling chi = {CHI/1e6:.1f} MHz")
print(f"ratio nu_C/nu_N = {CARBON_RATIO:.1f}")
print(f"magic angle = {np.degrees(MAGIC):.2f} degrees")

# ---------- tilt of the 14N spin expectation value ----------
def spin_vectors(n, nu_n, Q):
    H = -nu_n * np.einsum('k,kab->ab', n, S) + np.einsum(
        'ij,iab,jbc->ac', Q, S, S)
    V = np.linalg.eigh(H)[1]
    return np.real(np.einsum('am,kab,bm->mk', V.conj(), S, V))


Q_GEN = quad_tensor(CHI, 0.4)
n_test = bond(0.8, 0.5)
high = 1000 * CHI           # makes the next order in chi/nu_N about 0.1 %
qn = Q_GEN @ n_test
perp = qn - n_test * (n_test @ qn)
for m, vec in zip([1, 0, -1], spin_vectors(n_test, high, Q_GEN)):
    expected = m * n_test - (3 * m * m - 2) * perp / high
    assert np.linalg.norm(vec - expected) < 0.01 * np.linalg.norm(perp) / high

n45 = bond(np.pi / 4, 0)
p45 = Q_AX @ n45 - n45 * (n45 @ Q_AX @ n45)
p45 /= np.linalg.norm(p45)
print("transverse <S>, eta=0, gradient axis 45 deg from field, nu_N=20 MHz:")
for m, vec in zip([1, 0, -1], spin_vectors(n45, FIELDS[0], Q_AX)):
    print(f"  m={m:+d}: {vec @ p45:+.4f}")

# ---------- first-order coupling: present at rest, averaged by MAS ----------
static = carbon_lines(np.array([0., 0., 1.]), FIELDS[0], Q_AX, R_PAR)
assert np.allclose(static, [2 * D, 0, -2 * D], atol=0.2)
print("static shifts, bond along field, m=+1,0,-1: "
      + ", ".join(f"{v:+.1f}" for v in static) + " Hz")

# ---------- orientation average of the tilt term ----------
r_gen = bond(np.radians(70), np.radians(30))
nr = DIRS @ r_gen
bracket = (nr * (DIRS @ (Q_GEN @ r_gen))
           - nr**2 * np.einsum('...i,ij,...j->...', DIRS, Q_GEN, DIRS))
average = WEIGHT @ bracket.mean(axis=1)
assert abs(average / (r_gen @ Q_GEN @ r_gen / 5) - 1) < 1e-9

# ---------- doublet and its field dependence, gradient along bond ----------
print("gradient along bond, eta=0 (shifts from uncoupled line):")
products = []
for nu in FIELDS:
    lines, _ = powder(nu, Q_AX, R_PAR)
    K = K_formula(nu, CHI, 0, 0, 0)
    s = splitting(lines)
    assert abs(s / (3 * K) - 1) < 0.01
    assert abs(lines[1] / (2 * K) - 1) < 0.01
    assert abs((lines[0] + lines[2]) / 2 / (-K) - 1) < 0.01
    products.append(s * nu)
    print(f" nu_N={nu/1e6:.0f} MHz: K formula {K:.3f} Hz")
    print("  m=+1,0,-1: " + ", ".join(f"{v:+.3f}" for v in lines) + " Hz")
    print(f"  splitting: diagonalized {s:.3f}, formula {3*K:.3f} Hz")
assert np.ptp(products) / np.mean(products) < 0.01

# ---------- intensities ----------
_, V = carbon_lines(DIRS, FIELDS[0], Q_AX, R_PAR, vectors=True)
strength = sum(np.abs(np.einsum('...am,ab,...bm->...m', V[..., :3].conj(),
                                op, V[..., 3:]))**2 for op in I6)
strength = WEIGHT @ strength.mean(axis=1)
ratio = (strength[0] + strength[2]) / strength[1]
assert abs(ratio - 2) < 1e-3
print(f"intensity ratio (m=+1 and -1)/(m=0) = {ratio:.4f}")

# ---------- other geometries test the angular factor ----------
nu = FIELDS[2]
for eta, b, a in [(0.0, 90, 0), (0.4, 70, 30), (0.8, 90, 90), (0.6, 30, 10)]:
    b, a = np.radians(b), np.radians(a)
    s = splitting(powder(nu, quad_tensor(CHI, eta), bond(b, a))[0])
    assert abs(s / (3 * K_formula(nu, CHI, eta, b, a)) - 1) < 0.01
s_gen = splitting(powder(FIELDS[0], Q_GEN, r_gen)[0])
k_gen = K_formula(FIELDS[0], CHI, 0.4, np.radians(70), np.radians(30))
print("eta=0.4, beta=70 deg, alpha=30 deg, nu_N=20 MHz:")
print(f"  splitting: diagonalized {s_gen:+.2f}, formula {3*k_gen:+.2f} Hz")
s_perp = splitting(powder(FIELDS[0], Q_AX, R_PERP)[0])
k_perp = K_formula(FIELDS[0], CHI, 0, np.pi / 2, 0)
print("gradient perpendicular to bond, eta=0, nu_N=20 MHz:")
print(f"  splitting: diagonalized {s_perp:+.2f}, formula {3*k_perp:+.2f} Hz")

# ---------- controls: remove the cause, the doublet must go ----------
full = splitting(powder(nu, Q_AX, R_PAR)[0])
no_quad = splitting(powder(nu, 0 * Q_AX, R_PAR)[0])
no_trans = splitting(powder(nu, Q_AX, R_PAR, longitudinal_only=True)[0])
assert abs(no_quad) < 0.01 * full and abs(no_trans) < 0.01 * full
print("controls at nu_N=80 MHz, gradient along bond:")
print(f"  full Hamiltonian: {full:.3f} Hz")
print(f"  no quadrupole coupling: {abs(no_quad):.3f} Hz")
print(f"  no transverse dipolar terms: {abs(no_trans):.3f} Hz")

# ---------- residual width from the rank-4 anisotropy ----------
_, crystals = powder(nu, Q_AX, R_PAR)
K80 = K_formula(nu, CHI, 0, 0, 0)
c2 = np.cos(ZETA)**2
P4 = (35 * c2**2 - 30 * c2 + 3) / 8
assert np.max(np.abs(crystals[:, 1] / (2 * K80) - 1 - 2 * P4 / 3)) < 0.01
mean0 = WEIGHT @ crystals[:, 1]
rms = np.sqrt(WEIGHT @ (crystals[:, 1] - mean0)**2) / mean0
assert abs(rms - 2 / 9) < 0.005
print(f"relative rms width of m=0 band, gradient along bond = {rms:.4f}")

zz, pp = [a.ravel() for a in np.meshgrid(np.linspace(0, np.pi / 2, 46),
                                         np.linspace(0, np.pi / 2, 19))]
fine = field_directions(zz, pp)
edge = carbon_lines(fine, nu, Q_AX, R_PAR).mean(axis=1)[:, 1] / (2 * K80)
assert abs(edge.min() - 5 / 7) < 0.01 and abs(edge.max() - 5 / 3) < 0.02
print(f"m=0 band factor, sampled range at 80 MHz: {edge.min():.3f} to {edge.max():.3f}")
print("bands over sampled rotor axes, nu_N=20 MHz, eta=0:")
for name, r, sign in [("along", R_PAR, 1), ("perpendicular", R_PERP, -1)]:
    band = carbon_lines(fine, FIELDS[0], Q_AX, r).mean(axis=1)
    outer, inner = band[:, [0, 2]], band[:, 1]
    assert np.all(sign * inner > 0) and np.all(sign * outer < 0)
    print(f"  {name}: m=+1,-1 {outer.min():+.1f} to {outer.max():+.1f} Hz; "
          f"m=0 {inner.min():+.1f} to {inner.max():+.1f} Hz")

# ---------- adiabatic following: propagate through one rotor turn ----------
def rot_z(t):
    return np.array([[np.cos(t), -np.sin(t), 0],
                     [np.sin(t), np.cos(t), 0], [0, 0, 1]])


def rot_y(t):
    return np.array([[np.cos(t), 0, np.sin(t)], [0, 1, 0],
                     [-np.sin(t), 0, np.cos(t)]])


spin_rate, steps, nu = 10e3, 6000, FIELDS[0]
start = rot_y(0.9) @ rot_z(0.4)
R = np.array([rot_y(MAGIC) @ rot_z(2 * np.pi * (j + 0.5) / steps) @ start
              for j in range(steps)])
Q_lab = R @ Q_AX @ R.transpose(0, 2, 1)
r_lab = R @ R_PAR
d_lab = D * (np.array([0, 0, 1.]) - 3 * r_lab[:, 2:3] * r_lab)
SS = np.einsum('iab,jbc->ijac', S, S)
H_n = -nu * S[2] + np.einsum('tij,ijac->tac', Q_lab, SS)
H_d = np.einsum('tk,kab->tab', d_lab, S)
initial = np.linalg.eigh(H_n[0])[1]
final = []
for sign in (0.5, -0.5):
    e, v = np.linalg.eigh(H_n + sign * H_d)
    phase = np.exp(-2j * np.pi * e / (spin_rate * steps))
    U = (v * phase[:, None, :]) @ v.conj().transpose(0, 2, 1)
    state = initial.copy()
    for step in U:
        state = step @ state
    final.append(state)
overlap = np.sum(final[1].conj() * final[0], axis=0)
dynamic = np.angle(overlap) * spin_rate / (2 * np.pi)
followed = carbon_lines(R[::100, 2, :], nu, Q_AX, R_PAR).mean(axis=0)
# allowed difference: terms of order spin_rate*chi*D/nu_N^2 and D^2/nu_C
assert np.max(np.abs(dynamic - followed)) < 0.2
assert np.min(np.abs(overlap)) > 0.999
print(f"one crystallite, spinning {spin_rate/1e3:.0f} kHz, nu_N=20 MHz, "
      "m=+1,0,-1:")
print("  propagated: " + ", ".join(f"{v:+.2f}" for v in dynamic) + " Hz")
print("  adiabatic:  " + ", ".join(f"{v:+.2f}" for v in followed) + " Hz")

print("every check passed")
```

Printed output:

```
dipolar constant D = 700 Hz
quadrupole coupling chi = 3.0 MHz
ratio nu_C/nu_N = 3.5
magic angle = 54.74 degrees
transverse <S>, eta=0, gradient axis 45 deg from field, nu_N=20 MHz:
  m=+1: -0.0576
  m=+0: +0.1121
  m=-1: -0.0545
static shifts, bond along field, m=+1,0,-1: +1400.0, +0.0, -1400.0 Hz
gradient along bond, eta=0 (shifts from uncoupled line):
 nu_N=20 MHz: K formula 31.500 Hz
  m=+1,0,-1: -31.810, +62.971, -31.135 Hz
  splitting: diagonalized 94.443, formula 94.500 Hz
 nu_N=40 MHz: K formula 15.750 Hz
  m=+1,0,-1: -15.828, +31.500, -15.659 Hz
  splitting: diagonalized 47.243, formula 47.250 Hz
 nu_N=80 MHz: K formula 7.875 Hz
  m=+1,0,-1: -7.894, +15.752, -7.851 Hz
  splitting: diagonalized 23.624, formula 23.625 Hz
intensity ratio (m=+1 and -1)/(m=0) = 2.0000
eta=0.4, beta=70 deg, alpha=30 deg, nu_N=20 MHz:
  splitting: diagonalized -22.31, formula -22.32 Hz
gradient perpendicular to bond, eta=0, nu_N=20 MHz:
  splitting: diagonalized -47.22, formula -47.25 Hz
controls at nu_N=80 MHz, gradient along bond:
  full Hamiltonian: 23.624 Hz
  no quadrupole coupling: 0.000 Hz
  no transverse dipolar terms: 0.002 Hz
relative rms width of m=0 band, gradient along bond = 0.2221
m=0 band factor, sampled range at 80 MHz: 0.715 to 1.666
bands over sampled rotor axes, nu_N=20 MHz, eta=0:
  along: m=+1,-1 -52.3 to -22.4 Hz; m=0 +45.1 to +104.6 Hz
  perpendicular: m=+1,-1 +3.2 to +26.9 Hz; m=0 -52.4 to -6.7 Hz
one crystallite, spinning 10 kHz, nu_N=20 MHz, m=+1,0,-1:
  propagated: -22.74, +45.35, -22.60 Hz
  adiabatic:  -22.74, +45.36, -22.60 Hz
every check passed
```
